**Zero-flux boron ratio across a donor step in silicon**

For trace boron, the program tests the ratio C_B(donor side)/C_B(undoped side) = n/n_i = d/2 + √(d²/4 + 1), where C_B is the boron density, n the electron density on the donor side, n_i the intrinsic density and d = N_D/n_i the reduced donor density. For d = 10 the formula gives 10.099. The program asserts symbolically that the fluxes of charged and neutral boron-interstitial pairs add up to the combined flux law, and it compares the bulk potential from Poisson's equation with the formula at d = 1 and d = 10. A hopping model with explicit pair reactions gives 10.0988 for charged pairs alone, for neutral pairs alone and for both together. The ratio drops to 1 when only charged pairs act and the field is removed, and to 5.05 when interstitials are doubled on the donor side. A separate drift-diffusion calculation gives 10.103 on 480 cells, a change of −0.013 from 240 cells. The output also sizes neglected effects, including Fermi-Dirac statistics (11.03), screened donor-boron pairing between nearest neighbours (12.5 for total boron) and donor spreading of 41 nm within one boron relaxation time. These last figures rest on rough material parameters and show the size of each effect only.

## Check in Python

```python
# Result under test: at zero flux, trace boron (B-) in silicon obeys
#   C_B(donor side)/C_B(undoped side) = n/n_i = d/2 + sqrt(d^2/4 + 1),
# with d = N_D/n_i; d = 10 gives about 10.1.
# phi = q*psi/(k*T) is the reduced electrostatic potential, zero in undoped Si;
# n, p = electron, hole density; n_i = intrinsic density at the diffusion
# temperature; BI = mobile boron-interstitial pair, charged (-) or neutral (0).
# D_0, D_p = boron diffusivity parts carried by BI- and BI0 at p = n_i.
# Material parameters are rough typical values for silicon near 1000 C.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def carrier_ratio(d):
    return d / 2 + np.sqrt(d * d / 4 + 1)


def solve_poisson(d, cells, half_width=12.0):
    """Potential across a donor step; length unit: intrinsic Debye length."""
    h = 2 * half_width / cells
    x = -half_width + h * (np.arange(cells) + 0.5)
    donors = np.where(x > 0, d, 0.0)
    lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1
    lap /= h * h
    phi = np.where(x > 0, np.log(1 + d), 0.0)   # rough starting guess
    for _ in range(100):
        residual = lap @ phi - np.sinh(phi) + donors / 2
        step = np.linalg.solve(lap - np.diag(np.cosh(phi)), -residual)
        phi = phi + np.clip(step, -1, 1)
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return phi, h


def hopping_ratio(phi, make_minus, make_zero, field=True, excess=1.0):
    """Steady state of B-, BI-, BI0 with explicit reactions and hops."""
    m = len(phi)
    rates = np.zeros((3 * m, 3 * m))

    def add(start, end, rate):
        rates[end, start] += rate
        rates[start, start] -= rate

    for i in range(m):
        s = excess if i >= m // 2 else 1.0
        add(i, m + i, make_minus * s)                       # I0 is uniform on each side
        add(i, 2 * m + i, make_zero * s * np.exp(-phi[i]))  # I+ follows I0 times p
        add(m + i, i, 1.0)
        add(2 * m + i, i, 1.0)
        if i < m - 1:
            bias = (phi[i + 1] - phi[i]) / 2 if field else 0.0
            add(m + i, m + i + 1, np.exp(bias))
            add(m + i + 1, m + i, np.exp(-bias))
            add(2 * m + i, 2 * m + i + 1, 1.0)
            add(2 * m + i + 1, 2 * m + i, 1.0)
    rates[-1, :] = 1.0
    rhs = np.zeros(3 * m)
    rhs[-1] = 1.0
    density = np.linalg.solve(rates, rhs)
    return density[m - 1] / density[0]


def drift_diffusion_matrix(phi, h, d_0, d_p):
    m = len(phi)
    g = np.zeros((m, m))
    for i in range(m - 1):
        diff = d_0 + d_p * np.exp(-(phi[i] + phi[i + 1]) / 2)
        delta = phi[i + 1] - phi[i]
        left = diff / h**2 * (1 + delta / 2)    # flux/h per unit C on the left
        right = -diff / h**2 * (1 - delta / 2)  # flux/h per unit C on the right
        g[i, i] -= left
        g[i, i + 1] -= right
        g[i + 1, i] += left
        g[i + 1, i + 1] += right
    return g


def steady_ratio(g):
    a = g.copy()
    a[-1, :] = 1.0
    b = np.zeros(len(g))
    b[-1] = 1.0
    c = np.linalg.solve(a, b)
    return c[-1] / c[0]


# Summed pair flux, from the separate fluxes of the two pair charge states
x = sp.symbols("x", real=True)
s_0, s_p = sp.symbols("D_0 D_p", positive=True)
c_x, f_x = sp.Function("C")(x), sp.Function("phi")(x)
flux_minus = -s_0 * (sp.diff(c_x, x) - c_x * sp.diff(f_x, x))
flux_zero = -s_p * sp.diff(c_x * sp.exp(-f_x), x)
flux_sum = -(s_0 + s_p * sp.exp(-f_x)) * (sp.diff(c_x, x)
                                        - c_x * sp.diff(f_x, x))
assert sp.simplify(sp.expand(flux_minus + flux_zero - flux_sum)) == 0

# Inputs (rough where they describe silicon)
temp = 1273.15                 # K
n_i = 7.0e18                   # cm^-3
d = 10.0                       # N_D/n_i
n_d = d * n_i
boron_undoped = 1.0e16         # cm^-3
eps_r = 11.7
dos_mass = 1.1                 # electron and hole density-of-states mass / m_e
level = 0.045                  # shallow level depth, eV
D_0, D_p = 0.1, 1.4            # nm^2/s
D_donor = 1.0                  # nm^2/s
lattice = 0.543                # nm
kt = const.k * temp / const.e  # eV
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9  # eV nm
ratio = carrier_ratio(d)


def debye_nm(carriers):
    return np.sqrt(eps_r * const.epsilon_0 * kt
                   / (const.e * carriers * 1e6)) * 1e9


len_undoped = debye_nm(2 * n_i)
len_doped = debye_nm(n_i * (ratio + 1 / ratio))

# Bulk potential from Poisson's equation, at two doping levels
for test_d in (1.0, 10.0):
    test_phi, _ = solve_poisson(test_d, 240)
    assert abs(np.exp(test_phi[-1] - test_phi[0])
               / carrier_ratio(test_d) - 1) < 1e-3
phi_c, h_c = solve_poisson(d, 240)
phi_f, h_f = solve_poisson(d, 480)

# Explicit hopping model: each route alone, both, and two changed conditions
hop_both = hopping_ratio(phi_c, 0.01, 0.02)
hop_minus = hopping_ratio(phi_c, 0.01, 0.0)
hop_zero = hopping_ratio(phi_c, 0.0, 0.02)
hop_nofield = hopping_ratio(phi_c, 0.01, 0.0, field=False)
hop_excess = hopping_ratio(phi_c, 0.01, 0.02, excess=2.0)
for value in (hop_both, hop_minus, hop_zero):
    assert abs(value / ratio - 1) < 1e-3
assert abs(hop_nofield - 1) < 1e-3
assert abs(hop_excess / (ratio / 2) - 1) < 1e-3

# Drift-diffusion: mesh test, relaxation time, evolution from uniform boron
g_c = drift_diffusion_matrix(phi_c, h_c * len_undoped, D_0, D_p)
g_f = drift_diffusion_matrix(phi_f, h_f * len_undoped, D_0, D_p)
dd_c, dd_f = steady_ratio(g_c), steady_ratio(g_f)
assert abs(dd_f / ratio - 1) < 2e-3
assert abs(dd_f - dd_c) < 0.05


def relaxation_time(g):
    return -1 / np.sort(np.linalg.eigvals(g).real)[-2]


tau_c, tau = relaxation_time(g_c), relaxation_time(g_f)
assert abs(tau_c / tau - 1) < 0.02


def evolved_ratio(time):
    c = expm(g_c * time) @ np.ones(len(phi_c))
    return c[-1] / c[0]


ratio_tau, ratio_late = evolved_ratio(tau), evolved_ratio(10 * tau)
assert abs(ratio_late / ratio - 1) < 5e-3
donor_spread = 2 * np.sqrt(D_donor * tau)

# Finite boron density in the neutrality condition
n_u = carrier_ratio(-boron_undoped / n_i)
boron_doped = brentq(lambda c: c - boron_undoped
                     * carrier_ratio((n_d - c) / n_i) / n_u, 0, n_d / 2)
ratio_finite = boron_doped / boron_undoped
assert abs(ratio_finite / ratio - 1) < 0.01

# Fermi-Dirac statistics, equal band densities of states
band_dos = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * temp
                / const.h**2)**1.5 * 1e-6


def fermi_half(eta):
    def integrand(t):
        z = np.exp(-(t * t - eta))
        return t * t * z / (1 + z)
    return 4 / np.sqrt(np.pi) * quad(integrand, 0, 8, epsabs=1e-13,
                                    epsrel=1e-10, limit=200)[0]


def fermi_ratio(dos):
    eta_i = brentq(lambda e: fermi_half(e) * dos / n_i - 1, -20, 3)
    eta = brentq(lambda e: (fermi_half(e) - fermi_half(2 * eta_i - e))
                 * dos / n_i - d, -20, 3)
    return np.exp(eta - eta_i)


ratio_fd = fermi_ratio(band_dos)
assert abs(fermi_ratio(1e4 * band_dos) / ratio - 1) < 1e-3
assert ratio_fd > ratio

# Debye-Hueckel shifts: half the potential energy of an ion in its own cloud
# of mobile carriers; correlation with the fixed donors, which adds a
# comparable shift, is left out
def cloud_shift(length):
    cloud = quad(lambda r: coulomb * np.exp(-r / length) / length**2,
                 0, 40 * length)[0]
    return cloud / 2


assert abs(cloud_shift(len_doped) / (coulomb / (2 * len_doped)) - 1) < 1e-6
shift = cloud_shift(len_doped) - cloud_shift(len_undoped)
n_shifted = d / 2 + np.sqrt(d * d / 4 + np.exp(2 * shift / kt))
ratio_carriers = n_shifted * np.exp(-shift / kt)
ratio_boron = ratio * np.exp(shift / kt)
ratio_both = n_shifted
assert ratio_carriers < ratio < ratio_boron

# Shortest screening length that still binds a carrier, in Bohr radii:
# zero-energy s-wave equation -u'' = g exp(-s)/s u, written with its Green
# function min(s, s'); threshold length / Bohr radius = g/2
def binding_threshold(points):
    ds = 20.0 / points
    s = ds * (np.arange(points) + 0.5)
    root = np.sqrt(np.exp(-s) / s)
    kernel = root[:, None] * np.minimum(s[:, None], s) * root * ds
    return 0.5 / np.linalg.eigvalsh(kernel)[-1]


threshold = binding_threshold(800)
threshold_change = abs(threshold - binding_threshold(400))
assert threshold_change < 0.01
bohr = coulomb / (2 * level)
critical_length = threshold * bohr
assert len_doped < critical_length < len_undoped
neutral_per_ion = 4 * n_i / band_dos * np.exp(level / kt)
ratio_neutral = ratio / (1 + neutral_per_ion)

# Donor-boron nearest-neighbour pairs, relative to random site occupation;
# first order in the donor fraction, more distant neighbours left out
bond = lattice * np.sqrt(3) / 4
site_density = 8 / (lattice * 1e-7)**3
near_fraction = 4 * n_d / site_density
bind_bare = coulomb / bond
bind_screened = bind_bare * np.exp(-bond / len_doped)
ratio_pair_bare = ratio * (1 + near_fraction * np.expm1(bind_bare / kt))
ratio_pair_scr = ratio * (1 + near_fraction * np.expm1(bind_screened / kt))

# Stress in a clamped doped layer: rough lattice strain per dopant density
donor_strain = 1e-24 * n_d                  # 1e-24 cm^3 per donor
boron_strain_volume = 5e-30                 # m^3 per boron, each direction
biaxial_modulus = 180e9                     # Pa
stress = biaxial_modulus * donor_strain
stress_energy = 2 * stress * boron_strain_volume / const.e
stress_percent = 100 * np.expm1(stress_energy / kt)

print(f"Temperature: {temp:.2f} K")
print(f"Thermal energy kT: {kt:.4f} eV")
print(f"Intrinsic density n_i (rough): {n_i:.2e} cm^-3")
print(f"Donor density N_D: {n_d:.2e} cm^-3")
print(f"N_D/n_i: {d:.1f}")
print(f"Ideal ratio n/n_i: {ratio:.4f}")
print(f"Hole ratio p/n_i, donor side: {1 / ratio:.4f}")
print(f"Reduced potential step: {np.log(ratio):.4f}")
print(f"Potential step: {kt * np.log(ratio):.4f} V")
print(f"Boron, undoped side: {boron_undoped:.2e} cm^-3")
print(f"Boron, donor side (ideal): {ratio * boron_undoped:.3e} cm^-3")
print(f"Hopping ratio, both routes: {hop_both:.4f}")
print(f"Hopping ratio, charged pairs only: {hop_minus:.4f}")
print(f"Hopping ratio, neutral pairs only: {hop_zero:.4f}")
print(f"Charged pairs only, field removed: {hop_nofield:.4f}")
print(f"Ratio, interstitials doubled on donor side: {hop_excess:.4f}")
print(f"Drift-diffusion ratio, 480 cells: {dd_f:.4f}")
print(f"Ratio shift, 240 to 480 cells: {dd_f - dd_c:.1e}")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Debye length, undoped side: {len_undoped:.3f} nm")
print(f"Debye length, donor side: {len_doped:.3f} nm")
print(f"Width of each side in simulation: {12 * len_undoped:.1f} nm")
print(f"D_0, D_p (rough): {D_0:.2f}, {D_p:.2f} nm^2/s")
print(f"Boron diffusivity, undoped side: {D_0 + D_p:.3f} nm^2/s")
print(f"Boron diffusivity, donor side: {D_0 + D_p / ratio:.3f} nm^2/s")
print(f"Slowest relaxation time: {tau:.0f} s")
print(f"Relaxation time shift, 240 to 480 cells: {tau - tau_c:.2f} s")
print(f"End-to-end ratio after one relaxation time: {ratio_tau:.3f}")
print(f"End-to-end ratio after ten: {ratio_late:.3f}")
print(f"Donor diffusivity (rough): {D_donor:.2f} nm^2/s")
print(f"Donor spread in one relaxation time: {donor_spread:.0f} nm")
print(f"Ratio with finite boron density: {ratio_finite:.4f}")
print(f"Density-of-states mass (rough): {dos_mass:.2f} m_e")
print(f"Band density of states: {band_dos:.2e} cm^-3")
print(f"Ratio with Fermi-Dirac statistics: {ratio_fd:.2f}")
print(f"Debye-Hueckel shift between sides: {shift:.4f} eV")
print(f"Ratio, carrier shifts only: {ratio_carriers:.2f}")
print(f"Ratio, boron shift only: {ratio_boron:.2f}")
print(f"Ratio, carrier and boron shifts: {ratio_both:.2f}")
print(f"Shallow level depth (rough): {level:.3f} eV")
print(f"Bohr radius from level depth: {bohr:.2f} nm")
print(f"Binding threshold: {threshold:.3f} Bohr radii")
print(f"Threshold shift, 400 to 800 points: {threshold_change:.1e}")
print(f"Critical screening length: {critical_length:.2f} nm")
print(f"Neutral/ionised boron, undoped: {neutral_per_ion:.3f}")
print(f"Total-boron ratio, neutral boron on undoped side only: {ratio_neutral:.2f}")
print(f"Nearest-neighbour distance: {bond:.3f} nm")
print(f"Random donor-neighbour fraction: {near_fraction:.4f}")
print(f"Pair binding, bare: {bind_bare:.3f} eV")
print(f"Pair binding, screened: {bind_screened:.3f} eV")
print(f"Total-boron ratio, bare pairing: {ratio_pair_bare:.1f}")
print(f"Total-boron ratio, screened pairing: {ratio_pair_scr:.1f}")
print(f"Clamped-layer strain (rough): {donor_strain:.1e}")
print(f"Clamped-layer stress: {stress / 1e6:.1f} MPa")
print(f"Stress energy per boron: {stress_energy:.5f} eV")
print(f"Size of stress effect on ratio: {stress_percent:.2f} %")
print("every check passed")
```

Printed output:

```
Temperature: 1273.15 K
Thermal energy kT: 0.1097 eV
Intrinsic density n_i (rough): 7.00e+18 cm^-3
Donor density N_D: 7.00e+19 cm^-3
N_D/n_i: 10.0
Ideal ratio n/n_i: 10.0990
Hole ratio p/n_i, donor side: 0.0990
Reduced potential step: 2.3124
Potential step: 0.2537 V
Boron, undoped side: 1.00e+16 cm^-3
Boron, donor side (ideal): 1.010e+17 cm^-3
Hopping ratio, both routes: 10.0988
Hopping ratio, charged pairs only: 10.0988
Hopping ratio, neutral pairs only: 10.0988
Charged pairs only, field removed: 1.0000
Ratio, interstitials doubled on donor side: 5.0494
Drift-diffusion ratio, 480 cells: 10.1031
Ratio shift, 240 to 480 cells: -1.3e-02
Relative permittivity (rough): 11.7
Debye length, undoped side: 2.251 nm
Debye length, donor side: 0.997 nm
Width of each side in simulation: 27.0 nm
D_0, D_p (rough): 0.10, 1.40 nm^2/s
Boron diffusivity, undoped side: 1.500 nm^2/s
Boron diffusivity, donor side: 0.239 nm^2/s
Slowest relaxation time: 418 s
Relaxation time shift, 240 to 480 cells: 0.09 s
End-to-end ratio after one relaxation time: 3.195
End-to-end ratio after ten: 10.114
Donor diffusivity (rough): 1.00 nm^2/s
Donor spread in one relaxation time: 41 nm
Ratio with finite boron density: 10.0919
Density-of-states mass (rough): 1.10 m_e
Band density of states: 2.53e+20 cm^-3
Ratio with Fermi-Dirac statistics: 11.03
Debye-Hueckel shift between sides: 0.0344 eV
Ratio, carrier shifts only: 7.44
Ratio, boron shift only: 13.82
Ratio, carrier and boron shifts: 10.18
Shallow level depth (rough): 0.045 eV
Bohr radius from level depth: 1.37 nm
Binding threshold: 0.840 Bohr radii
Threshold shift, 400 to 800 points: 6.9e-04
Critical screening length: 1.15 nm
Neutral/ionised boron, undoped: 0.167
Total-boron ratio, neutral boron on undoped side only: 8.66
Nearest-neighbour distance: 0.235 nm
Random donor-neighbour fraction: 0.0056
Pair binding, bare: 0.523 eV
Pair binding, screened: 0.413 eV
Total-boron ratio, bare pairing: 16.7
Total-boron ratio, screened pairing: 12.5
Clamped-layer strain (rough): 7.0e-05
Clamped-layer stress: 12.6 MPa
Stress energy per boron: 0.00079 eV
Size of stress effect on ratio: 0.72 %
every check passed
```
